# Ion flux beside a tilted sidewall: specular reflection and its limits: a numerical check

```python
"""
Result under test: vertical ions of flux J (per horizontal area) that reflect
specularly from a straight wall x = -z tan(d), 0 < z < H, add J cos(2d) to the
flux on the floor z = 0 for 0 < x < H tan(d)/cos(2d), and nothing beyond.
d: wall tilt from the vertical, leaning away from the open floor; H: wall height.
Also tested: effects of angular spread, wall curvature and image attraction on
the flux. Energy loss at the wall, deflection by charging, and sheath thickness
and collision probability are only estimated, not their effect on the flux.
Lengths are in nm and energies in eV unless a name or comment says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.stats import norm

deg = np.pi / 180


def landing(wall_x, z, theta=0.0, step=1e-2):
    """Floor position of a ray striking the wall at height z, by vector reflection.
    theta: incoming angle from the vertical, positive towards the open floor."""
    slope = (wall_x(z + step) - wall_x(z - step)) / (2 * step)
    length = np.sqrt(1 + slope**2)
    nx, nz = 1 / length, -slope / length
    vx, vz = np.sin(theta), -np.cos(theta)
    dot = vx * nx + vz * nz
    rx, rz = vx - 2 * dot * nx, vz - 2 * dot * nz
    return wall_x(z) + z * rx / (-rz)


def straight_wall(d):
    return lambda z: -z * np.tan(d)


# ---- Main result: count landing rays in floor bins, wall height 1
worst_count_error = 0.0
for d in np.array([2, 8, 20, 40]) * deg:
    n_rays = 400000
    spacing = np.tan(d) / n_rays
    entry = (np.arange(n_rays) + 0.5) * spacing
    x_land = landing(straight_wall(d), entry / np.tan(d))
    edge = np.tan(d) / np.cos(2 * d)
    counts, bins = np.histogram(x_land, bins=25, range=(0, 1.25 * edge))
    ratio = counts * spacing / (bins[1] - bins[0])
    worst_count_error = max(worst_count_error,
                            np.max(np.abs(ratio[:19] - np.cos(2 * d))))
    assert np.all(counts[21:] == 0)
    assert abs(x_land.max() / edge - 1) < 1e-5
assert worst_count_error < 1e-3   # bins hold whole numbers of rays


# ---- Angular spread: flux at the foot relative to J
def foot_flux(d, sigma):
    def integrand(t):
        return norm.pdf(t, scale=sigma) * (1 + np.cos(2 * d - t) / np.cos(t))
    upper = min(d, 8 * sigma)
    return quad(integrand, -8 * sigma, upper, epsabs=1e-11, limit=200)[0]


rng = np.random.default_rng(7)
spread_rows = []
for multiple in (0.2, 1.0, 3.0):
    sigma_test = 2 * deg
    d = multiple * sigma_test
    n_rays, window = 3000000, 0.004
    left, right = -np.tan(d), 0.2
    start = rng.uniform(left, right, n_rays)
    theta = rng.normal(0, sigma_test, n_rays)
    x_floor = start + np.tan(theta)
    hits = x_floor < 0
    z_hit = x_floor[hits] / (np.tan(theta[hits]) - np.tan(d))
    x_floor[hits] = landing(straight_wall(d), z_hit, theta[hits])
    inside = np.count_nonzero((x_floor > 0) & (x_floor < window))
    sampled = inside * (right - left) / (n_rays * window)
    # tolerance: counting noise (below 0.01) and the finite window
    assert abs(sampled - foot_flux(d, sigma_test)) < 0.025
    assert abs(foot_flux(d, sigma_test) - 2 * norm.cdf(multiple)) < 0.03
    spread_rows.append((multiple, sampled, 2 * norm.cdf(multiple)))
assert abs(foot_flux(1e-5, 2 * deg) - 1) < 2e-3   # no doubling at zero tilt

# ---- Worked example: rough typical GaN mesa etch, ions taken as Ar+
H = 600.0
tilt = 8 * deg
E = 200.0
current = 1.0                     # mA/cm2
pressure = 5.0                    # mTorr
J = current * 1e-3 / const.e      # ions per cm2 per s
added = np.cos(2 * tilt)
width = H * np.tan(tilt) / np.cos(2 * tilt)

# ---- Thermal angular spread
T_ion = 0.1                       # transverse ion temperature, eV
sigma = np.sqrt(T_ion / (2 * E))
v_side = rng.normal(0, np.sqrt(T_ion), 400000)
v_down = np.sqrt(2 * (E + rng.exponential(T_ion, 400000)))
assert abs(np.std(np.arctan(v_side / v_down)) / sigma - 1) < 0.01
example_foot = foot_flux(tilt, sigma)
blur = H * sigma / np.cos(2 * tilt)**2
traced_blur = (landing(straight_wall(tilt), H, -sigma)
               - landing(straight_wall(tilt), H, sigma)) / 2
assert abs(traced_blur / blur - 1) < 0.01


# ---- Curved wall: tilt changes linearly with height by 'change' from foot to top
def curved_ratio(z, change):
    rate = change / H
    local = tilt + rate * z
    spread = (np.tan(2 * local) - np.tan(local)
              + 2 * z * rate / np.cos(2 * local)**2)
    return np.tan(local) / abs(spread)


def curved_wall(change):
    rate = change / H
    return lambda z: (np.log(np.cos(tilt + rate * z)) - np.log(np.cos(tilt))) / rate


for change in (1 * deg, -1 * deg):
    wall = curved_wall(change)
    for z in (0.3 * H, 0.6 * H, H):
        entry_width = abs(wall(z + 1) - wall(z - 1))
        floor_width = abs(landing(wall, z + 1) - landing(wall, z - 1))
        assert abs(entry_width / floor_width / curved_ratio(z, change) - 1) < 1e-3
    assert abs(curved_ratio(0.0, change) - added) < 1e-12

# ---- Image attraction on the way in, neutral on the way out
permittivity = 9.0                # relative, rough, GaN
neutral_distance = 0.3            # nm, rough distance of neutralisation
image_strength = (const.e / (16 * np.pi * const.epsilon_0) * 1e9
                  * (permittivity - 1) / (permittivity + 1))   # eV nm
U = image_strength / neutral_distance
exit_angle = np.arcsin(np.sqrt((E * np.sin(tilt)**2 + U) / (E + U)))
image_added = np.sin(tilt) * np.cos(tilt + exit_angle) / np.sin(exit_angle)


def reach_surface(t, y):
    return y[0] - neutral_distance


reach_surface.terminal = True
speed = np.sqrt(2 * E)            # units with ion mass 1
path = solve_ivp(lambda t, y: [y[1], -image_strength / y[0]**2], (0, 200),
                 [200.0, -speed * np.sin(tilt)], events=reach_surface,
                 rtol=1e-10, atol=1e-12)
assert path.status == 1
v_normal, v_along = -path.y[1, -1], speed * np.cos(tilt)
out_x = v_along * np.sin(tilt) + v_normal * np.cos(tilt)
out_down = v_along * np.cos(tilt) - v_normal * np.sin(tilt)
z_pair = np.array([100.0, 101.0])
x_pair = -z_pair * np.tan(tilt) + z_pair * out_x / out_down
traced_added = np.tan(tilt) / (x_pair[1] - x_pair[0])
# tolerance: the trajectory starts at 200 nm, not at infinity
assert abs(np.arctan2(v_normal, v_along) / exit_angle - 1) < 1e-3
assert abs(traced_added / image_added - 1) < 2e-3
reflect_prob = 0.9                # rough reflection probability at grazing incidence
combined = 1 + reflect_prob * image_added

# ---- Energy kept after one elastic collision of Ar with a wall atom
mass_Ar, mass_Ga, mass_N = 39.95, 69.72, 14.007   # atomic mass units


def energy_kept(angle, target):
    q = target / mass_Ar
    return ((np.cos(angle) + np.sqrt(q**2 - np.sin(angle)**2)) / (1 + q))**2


for target in (mass_Ga, mass_N):
    chi = 0.6                     # centre-of-mass deflection, forward branch
    wx = (mass_Ar + target * np.cos(chi)) / (mass_Ar + target)
    wy = target * np.sin(chi) / (mass_Ar + target)
    assert abs(wx**2 + wy**2 - energy_kept(np.arctan2(wy, wx), target)) < 1e-12
    # sharing the deflection between two collisions loses less energy
    assert energy_kept(tilt, target)**2 > energy_kept(2 * tilt, target)
kept_Ga = energy_kept(2 * tilt, mass_Ga)
kept_N = energy_kept(2 * tilt, mass_N)

# ---- Charging: lateral voltage over a gap as wide as the wall is high
charge_voltage = 5.0              # V, rough
charge_angle = charge_voltage / (2 * E)
drift = solve_ivp(lambda t, y: [y[1], charge_voltage / H], (0, H / speed),
                  [0.0, 0.0], rtol=1e-9)
assert abs(np.arctan(drift.y[1, -1] / speed) / charge_angle - 1) < 1e-3

# ---- Collisionless Child-law sheath (SI units) and gas collisions
ion_mass = mass_Ar * const.atomic_mass
current_SI = current * 10         # A/m2
sheath = np.sqrt(4 / 9 * const.epsilon_0 * np.sqrt(2 * const.e / ion_mass)
                 * E**1.5 / current_SI)


def potential(x):
    return E * (x / sheath)**(4 / 3)


mid, dx = 0.5 * sheath, 1e-3 * sheath
curvature = (potential(mid + dx) - 2 * potential(mid) + potential(mid - dx)) / dx**2
ion_charge_density = current_SI / np.sqrt(2 * const.e * potential(mid) / ion_mass)
assert abs(const.epsilon_0 * curvature / ion_charge_density - 1) < 1e-4
surface_field = 4 * E / (3 * sheath)
field_check = (potential(sheath + dx) - potential(sheath - dx)) / (2 * dx)
assert abs(field_check / surface_field - 1) < 1e-4
wall_drop = surface_field * H * 1e-9
cross_section = 1e-14             # cm2, rough Ar+ on Ar
gas_temperature = 300.0           # K
gas_density = pressure * 1e-3 * const.torr / (const.k * gas_temperature)
free_path = 1 / (gas_density * cross_section * 1e-4)
sheath_collision = 1 - np.exp(-sheath / free_path)
feature_collision = 1 - np.exp(-H * 1e-9 / free_path)

# ---- Printed numbers
print("INPUTS (rough typical values, GaN mesa, Ar+ ions)")
print(f"wall height: {H:.0f} nm; tilt: {tilt/deg:.1f} deg")
print(f"ion energy: {E:.0f} eV; current density: {current:.1f} mA/cm2")
print(f"pressure: {pressure:.1f} mTorr; gas temperature: {gas_temperature:.0f} K")
print("MAIN RESULT")
print(f"largest error of counted flux ratio, 2 to 40 deg: {worst_count_error:.1e}")
print(f"direct flux: {J:.3e} /cm2/s")
print(f"added fraction cos(2d): {added:.4f}")
print(f"small-angle value 1-2d^2: {1-2*tilt**2:.4f}")
print(f"reflected flux: {J*added:.3e} /cm2/s")
print(f"total flux beside foot: {J*(1+added):.3e} /cm2/s")
print(f"strip of ions caught by wall: {H*np.tan(tilt):.2f} nm")
print(f"width of bright patch: {width:.2f} nm")
for a in (2, 5, 10, 20):
    w = H * np.tan(a * deg) / np.cos(2 * a * deg)
    print(f"tilt {a} deg: total/direct {1+np.cos(2*a*deg):.4f}, patch {w:.1f} nm")
print("ANGULAR SPREAD")
for multiple, sampled, formula in spread_rows:
    print(f"d/sigma {multiple:.1f}: foot flux/J sampled {sampled:.3f}, "
          f"2*Phi {formula:.3f}")
print(f"transverse ion temperature: {T_ion:.2f} eV; sigma: {sigma/deg:.2f} deg")
print(f"example foot flux/J with spread: {example_foot:.4f}")
print(f"blur of outer patch edge: {blur:.1f} nm")
print("WALL CURVATURE (added fraction from the wall top, parallel ions)")
print(f"tilt 1 deg larger at top: {curved_ratio(H, deg):.3f}")
print(f"tilt 1 deg smaller at top: {curved_ratio(H, -deg):.3f}")
print("IMAGE ATTRACTION AND INCOMPLETE REFLECTION")
print(f"relative permittivity: {permittivity:.1f}; "
      f"neutralisation distance: {neutral_distance:.1f} nm")
print(f"normal energy before attraction: {E*np.sin(tilt)**2:.2f} eV; image gain: {U:.2f} eV")
print(f"exit angle from wall: {exit_angle/deg:.2f} deg")
print(f"added fraction with image attraction: {image_added:.3f}")
print(f"reflection probability: {reflect_prob:.2f}; total/direct, both: {combined:.3f}")
print("ENERGY, CHARGING, SHEATH")
print(f"energy kept, one collision with Ga: {kept_Ga:.3f}; with N: {kept_N:.3f}")
print(f"charging voltage: {charge_voltage:.1f} V; deflection: {charge_angle/deg:.2f} deg")
print(f"sheath thickness: {sheath*1e3:.2f} mm")
print(f"cross section: {cross_section:.0e} cm2; mean free path: {free_path*1e3:.2f} mm")
print(f"collision probability in sheath: {sheath_collision:.3f}")
print(f"collision probability over wall height: {feature_collision:.1e}")
print(f"sheath potential drop over wall height: {wall_drop:.3f} V")
print("no test failed")
```

Output:

```
INPUTS (rough typical values, GaN mesa, Ar+ ions)
wall height: 600 nm; tilt: 8.0 deg
ion energy: 200 eV; current density: 1.0 mA/cm2
pressure: 5.0 mTorr; gas temperature: 300 K
MAIN RESULT
largest error of counted flux ratio, 2 to 40 deg: 1.1e-16
direct flux: 6.242e+15 /cm2/s
added fraction cos(2d): 0.9613
small-angle value 1-2d^2: 0.9610
reflected flux: 6.000e+15 /cm2/s
total flux beside foot: 1.224e+16 /cm2/s
strip of ions caught by wall: 84.32 nm
width of bright patch: 87.72 nm
tilt 2 deg: total/direct 1.9976, patch 21.0 nm
tilt 5 deg: total/direct 1.9848, patch 53.3 nm
tilt 10 deg: total/direct 1.9397, patch 112.6 nm
tilt 20 deg: total/direct 1.7660, patch 285.1 nm
ANGULAR SPREAD
d/sigma 0.2: foot flux/J sampled 1.158, 2*Phi 1.159
d/sigma 1.0: foot flux/J sampled 1.678, 2*Phi 1.683
d/sigma 3.0: foot flux/J sampled 1.970, 2*Phi 1.997
transverse ion temperature: 0.10 eV; sigma: 0.91 deg
example foot flux/J with spread: 1.9613
blur of outer patch edge: 10.3 nm
WALL CURVATURE (added fraction from the wall top, parallel ions)
tilt 1 deg larger at top: 0.772
tilt 1 deg smaller at top: 1.372
IMAGE ATTRACTION AND INCOMPLETE REFLECTION
relative permittivity: 9.0; neutralisation distance: 0.3 nm
normal energy before attraction: 3.87 eV; image gain: 0.96 eV
exit angle from wall: 8.92 deg
added fraction with image attraction: 0.859
reflection probability: 0.90; total/direct, both: 1.773
ENERGY, CHARGING, SHEATH
energy kept, one collision with Ga: 0.956; with N: 0.761
charging voltage: 5.0 V; deflection: 0.72 deg
sheath thickness: 1.56 mm
cross section: 1e-14 cm2; mean free path: 6.21 mm
collision probability in sheath: 0.223
collision probability over wall height: 9.7e-05
sheath potential drop over wall height: 0.102 V
no test failed
```
